Average electrostatic potential of superposed neutral spherical atoms at interfaces, part 2

In a high-k gate stack a metal meets an oxide, and their bands can be compared only on a common energy scale. Here each solid is built from neutral spherical atoms, superposed unchanged, whose potentials vanish in vacuum. We ask what determines the mean potentials and their difference.

Hartree atomic units are used. A positive unit charge produces the potential 1/r, and an electron in a potential φ has the energy −φ. The electron density n is a positive number density with finite second moment Q = ∫ r² n(r) d³r. P_a(z) is the potential of atom a integrated over a plane at distance |z| from its nucleus. Lattice planes have in-plane cell area A and period d, with Ad = Ω, the cell volume.

An atom's potential is nowhere negative, and its integral over space is (2π/3)Q (part (b)). In part (e), an atom's copies at successive periods together supplied the whole integral of P_a, giving the crystal's period average

φ̄ = (2π/(3Ω)) Σ_a Q_a,  (8)

summed over the atoms of a cell. In part (g), the average φ̄_slab over a window deep in a slab, at least D from every missing atom, obeyed

0 ≤ φ̄ − φ̄_slab ≤ (1/Ω) Σ_a T_a(D), where T_a(D) = ∫_{|z|>D} P_a(z) dz.  (9)

The tail T_a(D) vanishes as D grows.

The examples are rock-salt TiN (a = 8.0 bohr; four Ti and four N in 512 bohr³) and rutile TiO₂ (a = 8.7, c = 5.6 bohr; two Ti and four O in 423.9 bohr³; u = 0.30 sets the oxygen positions). Spin-restricted Hartree–Fock atoms in the def2-QZVP basis, with Ti in 3d²4s², give

Q(Ti) = 52.66 bohr², Q(O) = 12.21 bohr², Q(N) = 14.27 bohr².

Open shells have equal fractional occupations (part (f)), so their electrons partly repel themselves and the shells are too diffuse. The ripple in the output is the highest minus the lowest planar average.

### (h) A junction of two crystals

**Question.** Join a left half-crystal L to a right half-crystal R, with any two faces and any gap between them. The lateral lattices need not match. What is the difference between the period averages deep in R and deep in L?

**Solution.** The potential is a sum over atoms, so its planar average is the sum of the planar averages of the two halves. Each half is averaged over its own in-plane cell, and no common lateral cell is needed.

Consider a window of length d deep in L. The atoms missing beyond the interface reduce the average by no more than a tail, by the argument of part (g). The foreign atoms of R must also be bounded. Let R have area A′, period d′ and cell volume Ω′ = A′d′, and let all its atoms be at least a distance D from the window. Seen from successive copies of one foreign atom, the window is displaced in steps of d′. Any given distance is then covered at most d/d′ + 1 times. The foreign contribution to the window average is at most

(1/(dA′)) (d/d′ + 1) Σ_b T_b(D) = (1/Ω′) (1 + d′/d) Σ_b T_b(D),

where b runs over the atoms in a cell of R. This vanishes for large D. The same reasoning applies with L and R exchanged, so both sides take their bulk values:

φ̄_R − φ̄_L = (2π/3) [ (Σ Q)_R/Ω_R − (Σ Q)_L/Ω_L ].  (10)

Orientation, termination and gap do not appear. A layer of finite thickness at the interface, in which neutral spherical atoms are displaced or exchanged, does not change the step either, since it too reaches the deep windows through tails alone.

For TiN on the left and TiO₂ on the right,

φ̄(TiO₂) − φ̄(TiN) = 0.7617 − 1.0951 = −0.333 hartree = −9.07 eV.

Explicit sums were made for TiN(001)/TiO₂(001), TiN(110)/TiO₂(110) and TiN(111)/TiO₂(101). The distances between the cutting planes were 3, 4 and 6 bohr, and the position of the cut in TiN was varied as well. All three junctions give −0.33341 hartree, the value of (10). These digits belong to the def2-QZVP atoms. With diffuse functions added for all three atoms the step becomes about −9.5 eV.

The potential is lower in the oxide, so the mean electrostatic energy of an electron is higher there by about 9 eV. This is a difference between reference levels and not a barrier height, as part (k) explains.

### (i) Charge that is not spherical

**Question.** Replace the atoms by neutral units without a dipole moment whose electron density is not spherical. Each unit has one nucleus, at its origin. Find the slab average for a unit normal **N**. When is it independent of **N**?

**Solution.** Let λ(z) be the charge density of one unit integrated over the plane at height z along **N**. The lateral integral P(z) of the potential obeys Poisson's equation in one dimension,

P″(z) = −4πλ(z).

The solution for a slab with equal potentials on its two sides is

P(z) = −2π ∫ λ(z′) |z − z′| dz′.

Take λ to be confined to a finite range. The result extends to densities that decay exponentially. To the right of the charge |z − z′| = z − z′, and the integral is z times the total charge minus the dipole moment along **N**. Both vanish, so P = 0 there, and likewise on the left.

Since the second derivative of z²/2 is 1, two integrations by parts give

∫ P dz = ∫ P (z²/2)″ dz = ∫ P″ (z²/2) dz = −2π ∫ λ(z) z² dz.

The boundary terms vanish because P and P′ vanish outside the charge. The nucleus lies at z = 0 and contributes nothing to the last integral, while the electrons enter λ with a negative sign. Define the electron second-moment tensor M_ij = ∫ n(**r**) x_i x_j d³r. Then

∫ P dz = 2π **N**·M·**N**,

and assembling the periods as in part (e) yields

φ̄(**N**) = (2π/Ω) Σ_a **N**·M_a·**N**.  (11)

For a spherical atom the three diagonal elements of M are equal and add up to Q, and the off-diagonal elements vanish. Then **N**·M·**N** = Q/3 for every direction, and (8) is recovered.

The average (11) is independent of **N** if and only if the sum of the tensors over the cell is a multiple of the unit tensor. Cubic symmetry ensures this when the division into units respects it. Half-turns about the cube axes remove the off-diagonal elements, and threefold rotations about the diagonals make the diagonal elements equal. The tetragonal symmetry of rutile does not force the element along c to equal the other two.

A model shows the size of the effect. Each unit has a charge +1 at its centre and −1/2 at distances ±b along the z axis, with b = 1 bohr, and the units form a simple cubic lattice of length 8 bohr. The one nonzero tensor element is M_zz = b² = 1 bohr². For the (001) face N_z = 1 and

φ̄ = 2π/512 = 0.01227 hartree.

For (101), N_z² = 1/2 and the mean is 0.00614 hartree. For (100) it is zero. The explicit slab sums give these values. The spherical formula with the same Q gives 0.00409 hartree, which is the average over the three cube axes and not the value for any one of these faces.

The dependence on **N** is linked to the range of the potential. A quadrupole potential falls as 1/r³, and its magnitude integrated over space diverges logarithmically at large r. The integral of the potential itself then depends on the order in which space is filled, and a stack of planes is a different order for each normal. Neutral spherical atoms avoid this, because by part (b) their potential has a finite integral and no negative part.

### (j) What still changes the step

**Question.** Within the spherical model, how can an orientation dependence return through strain? How strongly does the step depend on the choice of atomic density?

**Solution.** At fixed atomic densities φ̄ is proportional to 1/Ω, so for small changes

δφ̄/φ̄ = −δΩ/Ω.

A film that is matched to a substrate is stretched or compressed in the plane and may relax along the normal. Both changes can differ from face to face, and then Ω differs too. The orientation acts in this case through the volume and not through the averaging.

Stretching TiN by 1 percent along one cube axis lowers φ̄ from 1.09509 to 1.08425 hartree. The ratio is 1/1.01, as (8) requires. The shift of −0.0108 hartree raises the mean electrostatic energy of an electron by 0.295 eV. A strain of one percent is thus far from negligible on the scale of band offsets, although the band energies also respond to strain and must be included before any conclusion about an offset.

The second moments depend on the atom that is chosen as the building block. For Ti in the configuration 3d³4s¹ the calculation gives Q = 55.32 bohr², compared with 52.66 bohr² for 3d²4s². The two means rise by

TiN: 2.0944 × 4 × 2.656/512 = 0.0435 hartree,

TiO₂: 2.0944 × 2 × 2.656/423.9 = 0.0262 hartree,

and the step changes from −9.07 eV to −9.54 eV. This change depends strongly on the basis, because the fractionally occupied 3d shell is bound by only about 0.02 hartree. With diffuse functions added, Q for 3d³4s¹ rises by about 14 percent to roughly 63 bohr², and the change of the step grows from −0.47 eV to about −1.5 eV.

The sign of this change should not be carried over to real titanium atoms. Moving an electron from the wide 4s shell to the more compact 3d shell would be expected to lower Q. Here the fractional occupations described in part (f) let the open-shell electrons repel themselves, and the 3d shell becomes so diffuse that Q rises instead. With whole electrons in the orbitals of a high-spin atom, Q falls and the step becomes less negative. The numbers above show that the step is sensitive to the atomic input, and they include the error of the atomic method.

The basis matters too. With def2-TZVP instead of def2-QZVP, the second moment of Ti in the configuration 3d²4s² is 52.15 bohr², lower by about 1 percent. Through (10) this change of Ti alone would make the step less negative by about 0.003 hartree, or 0.09 eV. With def2-TZVP for N and O as well, the shift is about 0.17 eV. This is the difference between two basis sets and not a bound on the remaining basis error. That error can be larger: adding more diffuse functions to def2-QZVP raises the second moment of this fractionally occupied Ti atom by roughly another 3 to 4 percent. Together with the smaller rises for N and O, this makes the step more negative by about 0.4 eV.

### (k) From the reference step to a band offset

**Question.** How does the step (10) enter the barrier between the Fermi level of the metal and the valence band edge of the oxide? Where can the interface orientation enter?

**Solution.** Let Φ_m and Φ_ox be the period averages of the true electrostatic potential deep in the metal and in the oxide. A bulk calculation gives the Fermi level e_F of the metal measured from the mean electrostatic energy −Φ_m. Another gives the valence band edge e_v of the oxide measured from −Φ_ox. On the common scale of the junction the two levels are e_F − Φ_m and e_v − Φ_ox, and the barrier for holes is

B = e_F − e_v + (Φ_ox − Φ_m).  (12)

Write the true charge density as the superposed atomic density plus a remainder δρ. The potential step then has two parts:

Φ_ox − Φ_m = (φ̄_ox − φ̄_m) + S.  (13)

To find S, average δρ over planes, then over a window of one metal period, and then over a window of one oxide period. Call the result ρ_s(z), and let V(z) be its potential. Averaging over windows commutes with differentiation, so V″ = −4πρ_s. Deep in either solid ρ_s vanishes, because each cell is neutral and one of the two windows spans a whole period.

Assume that there is no macroscopic field on either side, so that V′ vanishes deep in both. Depletion charge or an applied voltage would have to be treated separately. With the metal on the left, one integration by parts gives

S = ∫ V′ dz = [z V′] − ∫ z V″ dz = 4π ∫ z ρ_s(z) dz.  (14)

The boundary term vanishes. Positive charge displaced towards the oxide makes S positive, which raises the potential of the oxide and lowers its electron levels.

At fixed cell volumes, the orientation enters the true step through S. Bonds formed at the interface transfer charge, and the amount can depend on the faces and on their termination. There is also a contribution of bulk origin: where the second-moment tensors of the true density do not add up to a multiple of the unit tensor over a cell, (11) makes the mean of that solid depend on the normal, and the averaged dipole in (14) contains this dependence.

Equation (13) also settles what the choice of atom means. The true step is a property of the junction and cannot depend on how its density is divided. If the first Ti density of part (j) is replaced by the second, the reference step moves by −0.47 eV for the def2-QZVP densities, and S moves by +0.47 eV. Setting S to zero turns the reference step into an estimate of the true one, and that estimate inherits the arbitrariness of the atomic input.

The reference step of about −9 eV is therefore only one contribution to (12). It must be combined with e_F, e_v and S before it says anything about the barrier between TiN and TiO₂. The numerical output below gives the data for the atoms, slabs and junctions.

Computed values

```
Atoms: spherical restricted HF, def2-QZVP
Ti: Q = 52.6605 bohr^2
  integral of potential: direct 110.2919, formula 110.2919 hartree bohr^3
O: Q = 12.2071 bohr^2
  integral of potential: direct 25.5666, formula 25.5666 hartree bohr^3
N: Q = 14.2666 bohr^2
  integral of potential: direct 29.8799, formula 29.8799 hartree bohr^3
TiN: a = 8.0 bohr (rough)
TiO2 rutile: a = 8.7, c = 5.6 bohr, u = 0.30 (rough)
TiN: cell volume 512.00 bohr^3, sum of Q 267.708 bohr^2
  formula mean 1.09509 hartree = 29.799 eV
  slab (001): period 8.000 bohr, mean 1.09509, ripple 2.502 hartree
  slab (110): period 5.657 bohr, mean 1.09509, ripple 1.566 hartree
  slab (111): period 4.619 bohr, mean 1.09509, ripple 1.857 hartree
TiO2: cell volume 423.86 bohr^3, sum of Q 154.150 bohr^2
  formula mean 0.76168 hartree = 20.726 eV
  slab (001): period 5.600 bohr, mean 0.76168, ripple 1.241 hartree
  slab (110): period 6.152 bohr, mean 0.76168, ripple 2.375 hartree
  slab (101): period 4.709 bohr, mean 0.76168, ripple 1.232 hartree
Step TiO2 minus TiN, formula: -0.33341 hartree = -9.073 eV
  TiN(001)/TiO2(001), cut gap 3.0 bohr: step -0.33341 hartree
  TiN(110)/TiO2(110), cut gap 4.0 bohr: step -0.33341 hartree
  TiN(111)/TiO2(101), cut gap 6.0 bohr: step -0.33341 hartree
TiO2 (110) with u = 0.25: mean 0.76168 hartree
TiN stretched 1% along z: mean 1.08425 hartree, shift -0.295 eV
Rod quadrupoles: b = 1.0 bohr, cubic cell 8.0 bohr
  (001): mean 0.012272 hartree
  (101): mean 0.006136 hartree
  (100): mean 0.000000 hartree
  (010): mean 0.000000 hartree
  spherical rule for the same Q: 0.004091 hartree
Ti, def2-TZVP: Q = 52.1538 bohr^2
Ti 3d3 4s1: Q = 55.3168 bohr^2
  means: TiN 1.13856, TiO2 0.78793 hartree
  step -0.35062 hartree = -9.541 eV
```
